# Internal oxidation depth when the solute consumes the oxygen

**Problem.** An alloy contains an atomic fraction $N_B=0.02$ of a solute that forms a very stable oxide. The dissolved oxygen fraction at its flat surface is held at $N_O=10^{-5}$, and oxygen diffuses in the metal with $D_O=10^{-11}\ \mathrm{m^2/s}$. The oxide ratio is $\nu=1.5$. How deep is the internally oxidized zone after $t=10^5$ s?

The oxide ratio is read here as the number of oxygen atoms bound per solute atom: the oxide is $BO_{1.5}$, or equivalently $B_2O_3$. Both fractions are counted per metal site. Internal oxidation means that oxygen enters the metal and precipitates the solute as oxide particles inside it, without a continuous oxide layer on the surface.

## A tempting solution

Oxygen moves by diffusion, and in a time $t$ diffusion reaches a distance of order $\sqrt{D_Ot}$. Therefore

$$
L=\sqrt{D_Ot}=\sqrt{(10^{-11})(10^5)}\ \mathrm m
=10^{-3}\ \mathrm m=1000\ \mathrm{\mu m}.
$$

The units are right, and $L$ is a correct diffusion length for oxygen in a metal with which it does not react. As an oxidation depth it is wrong.

## Where it fails

The estimate uses neither the solute fraction nor the oxide ratio. It would give the same depth for a nearly pure metal and for one full of reactive solute.

An oxygen count shows how serious this is. Let $n$ be the number of metal sites per volume. Oxidizing all the solute to depth $L$ takes $n\nu N_BL$ oxygen atoms per area. Dividing by $n$ leaves a length:

$$
\nu N_BL=(1.5)(0.02)(1000\ \mathrm{\mu m})=30\ \mathrm{\mu m}.
$$

In the unreactive metal, the dissolved fraction nowhere exceeds $N_O$. The oxygen dissolved within $L$ is therefore at most

$$
N_OL=(10^{-5})(1000\ \mathrm{\mu m})=0.01\ \mathrm{\mu m}
$$

in the same measure. Within $L$, the profile behind the tempting answer therefore holds less oxygen than the oxide needs by a factor of at least 3000. The ratio that controls the problem is

$$
S=\frac{N_O}{\nu N_B}=\frac{10^{-5}}{0.03}=3.33\times10^{-4}.
$$

Multiplying $L$ by $S$ would not repair the answer. A shallower zone has a steeper oxygen gradient and so draws oxygen in faster. The depth must come from a balance between supply and consumption.

## The right solution

Let $x$ be the distance from the surface, $N(x,t)$ the local dissolved oxygen fraction and $\xi(t)$ the depth of the zone. Four assumptions define the simple model:

- The surface value $N_O$ is constant.
- The solute does not move.
- The oxide is so stable that dissolved oxygen falls to zero at a sharp front $x=\xi$.
- The oxide particles do not hinder oxygen diffusion.

**Consumption.** When the front advances by $d\xi$, it meets $nN_B\,d\xi$ solute atoms per area, which bind $n\nu N_B\,d\xi$ oxygen atoms. If $J$ is the oxygen flux reaching the front, then

$$
J\,dt=n\nu N_B\,d\xi .
$$

**Supply.** Between surface and front the solute has already reacted, so oxygen diffuses there without being consumed. If the front moves slowly compared with diffusion across the zone, the profile is close to the steady one. In a steady state the flux is the same at every $x$, so the gradient is constant and

$$
N(x,t)=N_O\left(1-\frac{x}{\xi}\right).
$$

Fick's law gives the flux into the metal:

$$
J=-nD_O\frac{\partial N}{\partial x}=\frac{nD_ON_O}{\xi}.
$$

The minus sign in Fick's law cancels the negative slope.

**Growth law.** Inserting this flux in the oxygen balance, the site density $n$ cancels:

$$
\nu N_B\frac{d\xi}{dt}=\frac{D_ON_O}{\xi}
\quad\Longrightarrow\quad
\xi\,d\xi=\frac{N_OD_O}{\nu N_B}\,dt .
$$

The zone starts with zero depth. Integrating from there gives

$$
\frac{\xi^2}{2}=\frac{N_OD_Ot}{\nu N_B},
\qquad
\xi=\sqrt{\frac{2N_OD_Ot}{\nu N_B}}=L\sqrt{2S}.
$$

The factor 2 comes from the integration: at earlier times the zone was thinner, and its growth was faster than it is now.

**Numbers.** The product $N_OD_O$, called the oxygen permeability, is $10^{-16}\ \mathrm{m^2/s}$. Hence

$$
\xi^2=\frac{2(10^{-16})(10^5)}{0.03}\ \mathrm{m^2}
=6.67\times10^{-10}\ \mathrm{m^2},
$$

$$
\boxed{\xi=2.58\times10^{-5}\ \mathrm m=25.8\ \mathrm{\mu m}}.
$$

With the other inputs fixed, doubling the depth takes four times as long, and doubling the solute fraction divides the depth by $\sqrt2$.

The assumption of a slow front can now be checked. Diffusion across the zone takes a time of order $\xi^2/D_O=67$ s, much less than the $10^5$ s of growth.

## How good is the straight profile?

The diffusion equation can be solved without assuming a straight profile. Within the zone,

$$
\frac{\partial N}{\partial t}=D_O\frac{\partial^2N}{\partial x^2}.
$$

Try a profile that depends only on $\eta=x/(2\sqrt{D_Ot})$, so that $N=f(\eta)$. Since $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial x=1/(2\sqrt{D_Ot})$, the equation becomes

$$
-\frac{\eta}{2t}f'=\frac{D_O}{4D_Ot}f''
\quad\Longrightarrow\quad f''=-2\eta f'.
$$

Thus $f'$ is proportional to $e^{-\eta^2}$, and $f$ is a constant plus a multiple of the error function

$$
\operatorname{erf}\eta=\frac{2}{\sqrt\pi}\int_0^\eta e^{-z^2}\,dz .
$$

Write the depth as $\xi=2\gamma\sqrt{D_Ot}$, with $\gamma$ a constant to be found. The front then lies at $\eta=\gamma$. The conditions $N=N_O$ at the surface and $N=0$ at the front give

$$
N=N_O\left(1-\frac{\operatorname{erf}\eta}{\operatorname{erf}\gamma}\right).
$$

Differentiating at the front gives the flux there:

$$
\frac{J}{n}=N_O\sqrt{\frac{D_O}{t}}\,
\frac{e^{-\gamma^2}}{\sqrt\pi\,\operatorname{erf}\gamma}.
$$

The front speed is $d\xi/dt=\gamma\sqrt{D_O/t}$. Setting $J/n=\nu N_B\,d\xi/dt$ and cancelling $\sqrt{D_O/t}$ leaves

$$
S=\sqrt\pi\,\gamma e^{\gamma^2}\operatorname{erf}\gamma .
$$

For small $\gamma$, use $e^{\gamma^2}\simeq1+\gamma^2$ and $\operatorname{erf}\gamma\simeq(2/\sqrt\pi)(\gamma-\gamma^3/3)$:

$$
S\simeq2\gamma^2(1+\gamma^2)\left(1-\frac{\gamma^2}{3}\right)
\simeq2\gamma^2\left(1+\frac{2\gamma^2}{3}\right).
$$

In the small correction $\gamma^2$ may be replaced by $S/2$. This gives $\gamma^2\simeq(S/2)(1-S/3)$, and the square root gives $\gamma\simeq\sqrt{S/2}\,(1-S/6)$. Therefore

$$
\xi\simeq\sqrt{2SD_Ot}\left(1-\frac S6\right).
$$

The depth is slightly smaller than in the simple formula because some of the entering oxygen stays dissolved in the zone. Here the correction is only $-0.0056\%$ of the depth.

The opposite regime shows when the tempting answer would have the right size. A depth equal to $L$ means $\gamma=1/2$, which requires $S=(\sqrt\pi/2)e^{1/4}\operatorname{erf}(1/2)$, a number of order one. The dissolved oxygen fraction would have to be comparable with the oxygen demand of the solute.

## What if the solute moves?

The front removes free solute, so solute from deeper in the alloy diffuses towards it. This brings extra material to oxidize and slows the front.

Let $D_B$ be the solute diffusivity, $\phi=D_O/D_B$ and $u=\gamma\sqrt\phi$. Ahead of the front the free solute fraction $C$ obeys the same kind of diffusion equation. It vanishes at the front and tends to $N_B$ far away. With $\operatorname{erfc}=1-\operatorname{erf}$, the solution is

$$
C=N_B\left[1-\frac{\operatorname{erfc}\!\left(x/(2\sqrt{D_Bt})\right)}{\operatorname{erfc}u}\right],
$$

because the argument equals $u$ at $x=\xi$. Its slope there gives the solute flux towards the surface, of magnitude

$$
\frac{J_B}{n}=N_B\sqrt{\frac{D_B}{t}}\,
\frac{e^{-u^2}}{\sqrt\pi\,\operatorname{erfc}u}.
$$

All this solute is deposited as oxide while the front advances. Let the oxidized zone contain $\alpha N_B$ solute atoms per site, so that $\alpha$ is the enrichment. Then $J_B/n=\alpha N_B\,d\xi/dt$. Since $d\xi/dt=\gamma\sqrt{D_O/t}=u\sqrt{D_B/t}$,

$$
\alpha=\frac{1}{\sqrt\pi\,u e^{u^2}\operatorname{erfc}u}.
$$

The oxygen balance is as before, with $\alpha N_B$ in place of $N_B$:

$$
S=\alpha\sqrt\pi\,\gamma e^{\gamma^2}\operatorname{erf}\gamma .
$$

For small $\gamma$ the right side is $2\alpha\gamma^2$, so the depth is the simple one divided by $\sqrt\alpha$.

To see when this matters, take $u$ large. Integration by parts gives

$$
\int_u^\infty e^{-z^2}dz
=\frac{e^{-u^2}}{2u}-\int_u^\infty\frac{e^{-z^2}}{2z^2}dz
\simeq\frac{e^{-u^2}}{2u}\left(1-\frac{1}{2u^2}\right).
$$

Multiplying by $2/\sqrt\pi$ gives $\operatorname{erfc}u$, and hence $\alpha\simeq1+1/(2u^2)$. At leading order $u^2=\phi S/2$, so

$$
\alpha\simeq1+\frac{\nu N_BD_B}{N_OD_O}.
$$

For small $S$, as here, the solute may be treated as immobile when $N_OD_O\gg\nu N_BD_B$. A small ratio $D_B/D_O$ alone is not enough, because the solute is far more abundant than the dissolved oxygen.

In the other limit, $u\to0$, the enrichment grows as $1/(\sqrt\pi u)$. The oxide then crowds together, and the picture of separate particles in an open metal eventually fails.

## A test of the growth laws

These results were tested against a numerical calculation in which oxygen and solute diffuse between small cells and react wherever they meet. No front law or profile was imposed. Depths are in cell widths.

- With an immobile solute and $S=0.02$, the calculated depth is 29.9 and the simple formula gives 30.0. The depth doubles when the time is quadrupled.
- With an immobile solute and $S=0.20$, the calculation and the full solution both give 77.5, while the simple formula gives 80.0.
- With a mobile solute, $S=0.20$ and $\phi=10$, the calculated depth is 65.5, known to about one cell, and the full solution gives 65.46. Both give an enrichment of 1.428.

## Beside a real alloy

The inputs are of the rough size expected for austenitic iron with 2 at.% chromium near 950 °C. In air such an alloy would grow a thick iron oxide scale, and the model would not apply as it stands. A suitable arrangement is a sealed capsule with a powder mixture of iron and wüstite (FeO), which holds the oxygen pressure near their equilibrium. The material values below are rough, and each effect is changed separately from the 25.8 µm result.

**Solute diffusion.** With $D_B=3\times10^{-16}\ \mathrm{m^2/s}$, $N_OD_O/(N_BD_B)=16.7$. The full solution gives $\alpha=1.084$ and a depth of 24.8 µm, a change of $-4.0\%$.

**Kind of oxide.** Where the oxygen level is high enough, chromium oxide can take up iron and become the spinel $\mathrm{FeCr_2O_4}$, which binds two oxygen atoms per chromium atom. If all the oxide were spinel, $\nu=2$ would give 22.4 µm, or $-13.4\%$. At the iron/wüstite oxygen level, spinel is expected over most of the zone, with $\mathrm{Cr_2O_3}$ mainly near the front, where oxygen is scarcest. This value is therefore probably closer to the real case than the one for $\nu=1.5$.

**Oxygen left at the front.** Chromium oxide needs some oxygen to be stable. If the front retains a fraction $r$ of the surface oxygen level, the driving difference is $N_O(1-r)$. If oxygen passing beyond the front is neglected, the depth is multiplied by $\sqrt{1-r}$. Dissolved oxygen varies as the square root of oxygen pressure. Equilibrium of $\tfrac43\mathrm{Cr}+\mathrm{O_2}\to\tfrac23\mathrm{Cr_2O_3}$ makes that pressure proportional to $a^{-4/3}$, where $a$ is the chromium activity. Comparison with the iron/wüstite equilibrium gives

$$
r=\exp\!\left(\frac{\Delta G_{\mathrm{Cr}}-\Delta G_{\mathrm{Fe}}}{2RT}\right)a^{-2/3}.
$$

Here $R$ is the gas constant and $T$ the absolute temperature. Per mole of $\mathrm{O_2}$, the formation free energy of chromium oxide is lower than that of wüstite by roughly 170 kJ. The numerical output uses a smaller difference, 145 kJ, and so overestimates $r$. With 145 kJ and $a$ equal to the atomic fraction 0.02, $r$ is about 0.01, which hardly changes the depth. Free chromium is depleted near the front; at a tenth of its bulk value, $r$ is larger by the factor $10^{2/3}\simeq4.6$. It is then about 0.05, and the factor $\sqrt{1-r}$ is about 3% below one. With 170 kJ the two values of $r$ fall to about 0.003 and 0.015, and the factor differs from one by less than 1%. The tenth is a chosen value, and the factor assumes a sharp front. A finite $r$ in fact spreads the front: precipitation begins where chromium is still near its bulk level, deeper than the sharp front, and is completed nearer the surface. If oxygen, chromium and $\mathrm{Cr_2O_3}$ are in local equilibrium, the depth at which half the oxide has formed shifts by less than 1% for either energy difference, so the 3% overstates the effect on that depth.

**Space taken by oxide.** The oxide occupies about twice the volume of the metal per metal atom. If it is all $\mathrm{Cr_2O_3}$, then with $f=\alpha N_B$ its volume fraction is $2f/(1+f)=0.042$. Spinel, which also contains iron, would fill about half as much again. If the $\mathrm{Cr_2O_3}$ particles were columns along the oxygen path, they would remove the fraction 0.042 of the flow area and reduce the depth to 25.3 µm. This figure ignores the swelling of the zone by the factor $1+f$, an effect of similar size: with swelling normal to the surface, about 25.0 µm of alloy is consumed and the swollen zone is about 25.5 µm thick. The volume fraction is well below the rough value of 0.3 at which a continuous external layer becomes likely, so internal oxidation is a consistent assumption here.

**Uncertain inputs and fast paths.** Doubling the oxygen permeability alone would give 36.5 µm, a larger change than any of those above. Grain boundaries and oxide interfaces may also carry oxygen faster than the bulk metal and deepen the zone locally; that effect is not sized here.

For the stated data and model the depth is 25.8 µm. For a real alloy with inputs known only this roughly, "a few tens of micrometres" is as much as the calculation supports. The numerical output below lists the values used.

## Table of computed values

```
TESTS (lengths in cell widths)
Small S = 0.02: simulated depth = 29.902
Small S: simple formula depth = 30.000
Depth ratio for four times the time = 2.000
Large S = 0.20: simulated depth = 77.516
Large S: full formula depth = 77.520
Large S: simple formula depth = 80.000
Mobile solute, phi = 10: simulated depth = 65.5
Mobile solute: full formula depth = 65.46
Mobile solute: simulated uptake = 99.95
Mobile solute: formula uptake = 99.95
Mobile solute: simulated enrichment = 1.428
Mobile solute: formula enrichment = 1.428
WORKED EXAMPLE
Surface oxygen fraction = 1.0e-05
Oxygen diffusivity = 1.0e-11 m2/s
Solute fraction = 0.020
Oxygen atoms per solute atom = 1.5
Time = 1.0e+05 s = 27.8 h
Oxygen permeability N_O*D_O = 1.00e-16 m2/s
Oxygen demand nu*N_B = 0.0300
Supply ratio S = 3.333e-04
Squared depth = 6.6667e-10 m2
Internal oxidation depth = 2.5820e-05 m = 25.82 um
Oxygen diffusion length sqrt(D_O*t) = 1000 um
Immobile-solute gamma = 0.012909
Full immobile-solute depth = 25.8185 um
Relative profile correction = -0.0056 %
NEGLECTED EFFECTS (rough material values)
Temperature = 950 C
Solute diffusivity = 3.0e-16 m2/s
Permeability ratio N_O*D_O/(N_B*D_B) = 16.7
Depth with mobile solute = 24.80 um
Change from mobile solute = -4.0 %
Oxide enrichment factor = 1.084
Oxide/metal volume ratio per metal atom = 2.0
Oxide volume fraction = 0.042
Rough fraction for an external layer = 0.3
Iron oxide free energy = -390 kJ/mol O2
Chromium oxide free energy = -535 kJ/mol O2
Front/surface oxygen, bulk chromium = 0.0109
Depth with that front oxygen = 25.68 um
Front/surface oxygen, tenth chromium = 0.0505
Depth with that front oxygen = 25.16 um
Depth with oxide columns blocking = 25.27 um
Depth if all oxide is spinel (nu=2) = 22.36 um
Change from all-spinel oxide = -13.4 %
Depth with doubled permeability = 36.51 um
```
